# Density for a 50 Percent Rise in Ballistic Injection Velocity: a numerical check

```python
"""Ballistic injection from a source into one two-dimensional silicon subband.

Result under test: with only the kx > 0 states filled (from the source),
    n_plus = (gv m kT / (2 pi hbar^2)) F0(eta),   F0 = ln(1 + exp(eta)),
    v_inj  = sqrt(2 kT / (pi m)) F_half(eta) / F0(eta),
and v_inj is 1.5 times its nondegenerate value at exactly one density.
eta    : (source Fermi level - subband bottom) / kT
F_half : Fermi-Dirac integral of order 1/2, normalised to exp(eta) at low eta
gv     : number of equivalent valleys;  m : in-plane effective mass
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad, cumulative_trapezoid
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import expit

HBAR, KB, Q, M0 = const.hbar, const.k, const.e, const.m_e
EPS0 = const.epsilon_0
T = 300.0
KT = KB * T
KT_EV = KT / Q
MASS, VALLEYS, TARGET = 0.19, 2, 1.5
MASS_LONG = 0.916


def f_zero(eta):
    return np.logaddexp(0.0, eta)


def thermal_integral(function, eta):
    """Integral over x = E/kT from 0 upward, using x = t^2."""
    top = np.sqrt(max(eta, 0.0) + 45.0)
    return quad(lambda t: 2 * t * function(t * t), 0, top,
                epsabs=0, epsrel=1e-11, limit=200)[0]


def f_half(eta):
    return 2 / np.sqrt(np.pi) * thermal_integral(
        lambda x: np.sqrt(x) * expit(eta - x), eta)


def ratio(eta):
    return f_half(eta) / f_zero(eta)


def density_formula(eta, valleys=VALLEYS, mx=MASS, my=MASS, temp=T):
    return (valleys * np.sqrt(mx * my) * M0 * KB * temp
            / (2 * np.pi * HBAR**2) * f_zero(eta))


def velocity_formula(eta, mx=MASS, temp=T):
    return np.sqrt(2 * KB * temp / (np.pi * mx * M0)) * ratio(eta)


NODES, WEIGHTS = np.polynomial.legendre.leggauss(140)


def k_space(eta, valleys=VALLEYS, mx=MASS, my=MASS, temp=T, alpha=0.0):
    """Density and mean x velocity from a Cartesian sum over kx > 0.

    alpha (1/eV) is the nonparabolicity: E(1 + alpha E) = parabolic energy.
    E is counted from the subband bottom; confinement energy is left out.
    """
    kt = KB * temp
    kx_max = np.sqrt(2 * mx * M0 * 45 * kt) / HBAR
    ky_max = np.sqrt(2 * my * M0 * 45 * kt) / HBAR
    kx = (0.5 * kx_max * (NODES + 1))[:, None]
    ky = (0.5 * ky_max * (NODES + 1))[None, :]
    # factor 2: ky < 0 contributes the same as ky > 0
    cell = 2 * np.outer(WEIGHTS, WEIGHTS) * kx_max * ky_max / 4
    parabolic = HBAR**2 / (2 * M0) * (kx**2 / mx + ky**2 / my)
    a = alpha / Q
    energy = 2 * parabolic / (1 + np.sqrt(1 + 4 * a * parabolic))
    speed_x = HBAR * kx / (mx * M0) / (1 + 2 * a * energy)
    filled = 2 * valleys / (2 * np.pi)**2 * cell * expit(eta - energy / kt)
    density = filled.sum()
    return density, (filled * speed_x).sum() / density


# --- density and velocity formulas against the k-space definition ---
for eta in (-4.0, 0.0, 2.0, 5.0):
    for mx, my in ((0.19, 0.19), (0.916, 0.19), (0.19, 0.916)):
        n_k, v_k = k_space(eta, mx=mx, my=my)
        assert abs(n_k / density_formula(eta, mx=mx, my=my) - 1) < 1e-6
        assert abs(v_k / velocity_formula(eta, mx=mx) - 1) < 1e-6

# --- Fermi-Dirac integral against the polylogarithm ---
for eta in (-3.0, 0.0, 3.0):
    reference = -mp.re(mp.polylog(mp.mpf(3) / 2, -mp.exp(eta)))
    assert abs(f_half(eta) / float(reference) - 1) < 1e-8

# --- monotonic ratio: finite difference against the covariance ---
for eta in (-5.0, -1.0, 1.0, 3.0, 8.0):
    norm = f_zero(eta)
    mean_root = thermal_integral(
        lambda x: np.sqrt(x) * expit(eta - x), eta) / norm
    mean_empty = thermal_integral(
        lambda x: expit(x - eta) * expit(eta - x), eta) / norm
    mean_both = thermal_integral(
        lambda x: np.sqrt(x) * expit(x - eta) * expit(eta - x), eta) / norm
    covariance = mean_both - mean_root * mean_empty
    step = 1e-3
    slope = (ratio(eta + step) - ratio(eta - step)) / (2 * step)
    assert covariance > 0
    assert abs(np.sqrt(np.pi) / 2 * slope / covariance - 1) < 1e-4

# --- limits of the ratio ---
low_coefficient = 0.5 - 2**-1.5
small = 0.01
assert abs((ratio(np.log(np.expm1(small))) - 1) / small
           / low_coefficient - 1) < 0.01


def sommerfeld_ratio(eta):
    return (4 * eta**1.5 / (3 * np.sqrt(np.pi))
            * (1 + np.pi**2 / (8 * eta**2)) / f_zero(eta))


assert abs(sommerfeld_ratio(12.0) / ratio(12.0) - 1) < 2e-4

# --- the required density, by formula and by k-space sums alone ---
eta_star = brentq(lambda e: ratio(e) - TARGET, -5, 15, xtol=1e-11)
n_star = density_formula(eta_star)
v_star = velocity_formula(eta_star)
v_nondeg = np.sqrt(2 * KT / (np.pi * MASS * M0))
v_dilute = k_space(-20.0)[1]
eta_k = brentq(lambda e: k_space(e)[1] / v_dilute - TARGET, 0, 8)
assert abs(k_space(eta_k)[0] / n_star - 1) < 1e-5
assert abs(v_dilute / v_nondeg - 1) < 1e-6

eta_degenerate = 81 * np.pi / 64
assert abs(4 * np.sqrt(eta_degenerate) / (3 * np.sqrt(np.pi)) - TARGET) < 1e-12
eta_sommerfeld = brentq(lambda e: sommerfeld_ratio(e) - TARGET, 2.5, 6)
assert abs(eta_sommerfeld - eta_star) < abs(eta_degenerate - eta_star)

# --- temperature scaling at fixed eta ---
n_hot, v_hot = k_space(eta_star, temp=350.0)
assert abs(n_hot / n_star - 350 / T) < 1e-5
assert abs(v_hot / v_star - np.sqrt(350 / T)) < 1e-5

# --- subband levels of a 3 nm film, charge in the lowest subband ---
# The walls are impenetrable. With a 3.1 eV oxide barrier and an oxide mass of
# 0.5 to 0.3 m0 the fourfold valleys start only 92 to 105 meV above the lowest
# subband, which then holds fewer electrons, and the mean velocity is lower.
FILM = 3e-9
EPS_SI = 11.7 * EPS0
POINTS = 600
z = np.linspace(0, FILM, POINTS + 2)
dz = z[1] - z[0]


def film_levels(mass_z, potential):
    hop = HBAR**2 / (2 * mass_z * M0 * dz**2) / Q
    levels, states = eigh_tridiagonal(
        2 * hop + potential[1:-1], -hop * np.ones(POINTS - 1),
        select='i', select_range=(0, 1))
    probability = np.zeros(POINTS + 2)
    probability[1:-1] = states[:, 0]**2 / dz
    return levels, probability


def hartree(probability, density):
    """Electron potential energy in eV, equal fields at the two gates."""
    enclosed = cumulative_trapezoid(probability, z, initial=0)
    slope = -Q * density / EPS_SI * (enclosed - 0.5)
    return cumulative_trapezoid(slope, z, initial=0)


flat = np.zeros_like(z)
bare, prob = film_levels(MASS_LONG, flat)
well = (HBAR * np.pi / FILM)**2 / (2 * MASS_LONG * M0) / Q
assert np.allclose(bare, [well, 4 * well], rtol=1e-4)
for _ in range(30):
    potential = hartree(prob, n_star)
    levels, new_prob = film_levels(MASS_LONG, potential)
    change = np.max(np.abs(new_prob - prob)) * FILM
    prob = new_prob
assert change < 1e-8
sine_1 = 2 / FILM * np.sin(np.pi * z / FILM)**2
sine_2 = 2 / FILM * np.sin(2 * np.pi * z / FILM)**2
first_order = np.sum(hartree(sine_1, n_star) * (sine_2 - sine_1)) * dz
gap_second = levels[1] - levels[0]
assert abs(gap_second - 3 * well - first_order) < 1.5e-3
gap_primed = film_levels(MASS, potential)[0][0] - levels[0]

# --- the same density shared among subbands ---
# offset (eV), valleys, mass along transport, mass along width
SUBBANDS = [(0.0, 2, MASS, MASS), (gap_second, 2, MASS, MASS),
            (gap_primed, 2, MASS, MASS_LONG), (gap_primed, 2, MASS_LONG, MASS)]


def shared(eta):
    parts = [density_formula(eta - gap / KT_EV, g, mx, my)
             for gap, g, mx, my in SUBBANDS]
    speeds = [velocity_formula(eta - gap / KT_EV, mx)
              for gap, g, mx, my in SUBBANDS]
    return np.array(parts), np.dot(parts, speeds) / np.sum(parts)


eta_shared = brentq(lambda e: shared(e)[0].sum() / n_star - 1, -5, 10)
parts, v_shared = shared(eta_shared)
assert v_shared < v_star

# --- nonparabolic band: density for 1.5 times its own dilute velocity ---
ALPHA = 0.5
v_np_dilute = k_space(-20.0, alpha=ALPHA)[1]
eta_np = brentq(lambda e: k_space(e, alpha=ALPHA)[1] / v_np_dilute - TARGET,
                0, 8)
n_np = k_space(eta_np, alpha=ALPHA)[0]
assert n_np > n_star

# --- drain injection, backscattering, tunnelling ---
drain_1pc = KT_EV * brentq(
    lambda u: f_zero(eta_star - u) / f_zero(eta_star) - 0.01, 0, 30)
drain_fraction = f_zero(eta_star - 0.6 / KT_EV) / f_zero(eta_star)
REFLECT = 0.2
eta_back = np.log(np.expm1(f_zero(eta_star) / (1 + REFLECT)))
v_back = velocity_formula(eta_back) * (1 - REFLECT) / (1 + REFLECT)
BARRIER = 5e-9
omega = np.sqrt(2 * KT / (MASS * M0)) / BARRIER
tunnel_scale = HBAR * omega / (2 * np.pi) / Q

# --- printed results ---
print(f"temperature: {T:.0f} K, mass: {MASS} m0, valleys: {VALLEYS}")
print(f"thermal energy kT: {KT_EV*1e3:.2f} meV")
print(f"N2D (both k halves): {2*density_formula(0)/np.log(2)/1e4:.4e} cm^-2")
print(f"N2D/2 (source half): {density_formula(0)/np.log(2)/1e4:.4e} cm^-2")
print(f"nondegenerate injection velocity: {v_nondeg*100:.4e} cm/s")
print(f"low-density coefficient of F0 in R: {low_coefficient:.4f}")
for eta in (3.0, 3.1, 3.2, 3.3):
    print(f"eta {eta:.1f}: F_half {f_half(eta):.4f}, F0 {f_zero(eta):.4f}, "
          f"R {ratio(eta):.4f}")
print(f"eta, fully degenerate estimate: {eta_degenerate:.3f}")
print(f"eta, Sommerfeld estimate: {eta_sommerfeld:.3f}")
print(f"eta, solution: {eta_star:.4f}")
print(f"F0 at solution: {f_zero(eta_star):.4f}")
print(f"F_half at solution: {f_half(eta_star):.4f}")
print(f"Fermi level above subband bottom: {eta_star*KT_EV*1e3:.1f} meV")
print(f"required source-injected density: {n_star/1e4:.3e} cm^-2")
print(f"same density from k-space sums: {k_space(eta_k)[0]/1e4:.3e} cm^-2")
print(f"equilibrium density at same eta: {2*n_star/1e4:.3e} cm^-2")
print(f"injection velocity there: {v_star*100:.3e} cm/s")
print(f"charge: {Q*n_star*100:.3f} uC/cm2")
print(f"ballistic current per width: {Q*n_star*v_star*1e-3:.2f} mA/um")
print(f"SiO2 field, charge split on two gates: "
      f"{Q*n_star/(2*3.9*EPS0)/1e8:.2f} MV/cm")
print(f"film thickness: {FILM*1e9:.1f} nm, confinement mass {MASS_LONG} m0")
print(f"second subband, empty film: {3*well*1e3:.1f} meV above first")
print(f"second subband, with charge: {gap_second*1e3:.1f} meV above first")
print(f"fourfold subband, hard walls, with charge: {gap_primed*1e3:.1f} meV above first")
print(f"density shared among hard-wall subbands: eta {eta_shared:.3f}")
print(f"share in lowest subband: {100*parts[0]/parts.sum():.1f} %")
print(f"share in second subband: {100*parts[1]/parts.sum():.1f} %")
print(f"share in fourfold subband: {100*parts[2:].sum()/parts.sum():.1f} %")
print(f"mean velocity, shared: {v_shared*100:.3e} cm/s")
print(f"mean velocity, shared / nondegenerate v_T: {v_shared/v_nondeg:.3f}")
print(f"nonparabolicity: {ALPHA} 1/eV")
print(f"nonparabolic dilute velocity: {v_np_dilute*100:.3e} cm/s")
print(f"nonparabolic required density: {n_np/1e4:.3e} cm^-2")
print(f"nonparabolic density change: {100*(n_np/n_star-1):.1f} %")
print(f"drain bias for 1 % drain injection: {drain_1pc:.3f} V")
print(f"drain-injected / source-injected at 0.6 V: {drain_fraction:.1e}")
print(f"reflected fraction assumed: {REFLECT}")
print(f"net velocity / v_T with reflection, same total density: "
      f"{v_back/v_nondeg:.3f}")
print(f"barrier falls by kT in: {BARRIER*1e9:.1f} nm")
print(f"tunnelling energy scale: {tunnel_scale*1e3:.2f} meV")
print(f"required density at 350 K: {n_hot/1e4:.3e} cm^-2")
print("all assertions hold")
```

Output:

```
temperature: 300 K, mass: 0.19 m0, valleys: 2
thermal energy kT: 25.85 meV
N2D (both k halves): 4.1037e+12 cm^-2
N2D/2 (source half): 2.0518e+12 cm^-2
nondegenerate injection velocity: 1.2343e+07 cm/s
low-density coefficient of F0 in R: 0.1464
eta 3.0: F_half 4.4875, F0 3.0486, R 1.4720
eta 3.1: F_half 4.6747, F0 3.1441, R 1.4868
eta 3.2: F_half 4.8654, F0 3.2400, R 1.5017
eta 3.3: F_half 5.0595, F0 3.3362, R 1.5165
eta, fully degenerate estimate: 3.976
eta, Sommerfeld estimate: 3.269
eta, solution: 3.1887
F0 at solution: 3.2291
F_half at solution: 4.8437
Fermi level above subband bottom: 82.4 meV
required source-injected density: 6.626e+12 cm^-2
same density from k-space sums: 6.626e+12 cm^-2
equilibrium density at same eta: 1.325e+13 cm^-2
injection velocity there: 1.851e+07 cm/s
charge: 1.062 uC/cm2
ballistic current per width: 1.97 mA/um
SiO2 field, charge split on two gates: 1.54 MV/cm
film thickness: 3.0 nm, confinement mass 0.916 m0
second subband, empty film: 136.8 meV above first
second subband, with charge: 127.4 meV above first
fourfold subband, hard walls, with charge: 174.5 meV above first
density shared among hard-wall subbands: eta 2.951
share in lowest subband: 93.0 %
share in second subband: 4.0 %
share in fourfold subband: 3.0 %
mean velocity, shared: 1.759e+07 cm/s
mean velocity, shared / nondegenerate v_T: 1.425
nonparabolicity: 0.5 1/eV
nonparabolic dilute velocity: 1.215e+07 cm/s
nonparabolic required density: 7.433e+12 cm^-2
nonparabolic density change: 12.2 %
drain bias for 1 % drain injection: 0.171 V
drain-injected / source-injected at 0.6 V: 6.3e-10
reflected fraction assumed: 0.2
net velocity / v_T with reflection, same total density: 0.944
barrier falls by kT in: 5.0 nm
tunnelling energy scale: 4.58 meV
required density at 350 K: 7.730e+12 cm^-2
all assertions hold
```
